# Weiss temperatures from the crystal field: a self-study derivation

The crystal field of a magnetic ion can shift the Weiss temperature by different amounts along different axes. This guide derives the shifts. At each **Predict** line, write down your answer before reading on.

## 1. Premises and conventions

- The ion has one multiplet of angular momentum $J$, with $2J+1$ states. The operators $J_x,J_y,J_z$ are dimensionless, and $X=J(J+1)$.
- The site is tetragonal, with $z$ along the fourfold axis and vertical mirror planes. In Stevens operators,
$$V=B_{20}O_{20}+B_{40}O_{40}+B_{44}O_{44}+B_{60}O_{60}+B_{64}O_{64},\qquad O_{20}=3J_z^2-X .$$
- The coefficients are real energies. Each $O_{kq}$ is a component of a tensor of rank $k$ under rotations.
- A flux density $B$ along axis $\alpha$ adds the energy $hJ_\alpha$, with $h=g_J\mu_B B$.
- The ions do not interact until Section 7.
- The susceptibility per ion is $\chi_\alpha=\partial M_\alpha/\partial B$ at $B=0$, where $M_\alpha$ is the mean moment.
- The Weiss temperature $\theta_\alpha$ is defined by the high-temperature form
$$\frac{1}{\chi_\alpha}=\frac{T-\theta_\alpha}{C}+O(1/T).$$

Write $\beta=1/k_BT$ and $\langle A\rangle_0=\mathrm{Tr}A/(2J+1)$. The second symbol is an average in which all states have equal weight.

## 2. Expand the partition function

Since $M_\alpha=k_BT\,\partial\ln Z/\partial B$,
$$\chi_\alpha=(g_J\mu_B)^2\,k_BT\left.\frac{\partial^2\ln Z}{\partial h^2}\right|_{h=0},\qquad Z=\mathrm{Tr}\,e^{-\beta(V+hJ_\alpha)} .$$

**Predict.** Can $Z$ contain a term linear in $h$?

It cannot. Time reversal leaves $V$ unchanged and reverses $J_\alpha$, so $V+hJ_\alpha$ and $V-hJ_\alpha$ have the same eigenvalues. Hence $Z(h)=Z(-h)$.

Now expand the exponential and collect the terms in $h^2$. The second-order term of the series gives
$$\frac{\beta^2}{2}h^2\,\mathrm{Tr}J_\alpha^2 .$$

**Predict.** The third-order term is $-\beta^3\,\mathrm{Tr}(V+hJ_\alpha)^3/6$. How many products in it contain $V$ once and $J_\alpha$ twice, and do their different orders matter?

There are three: $VJ_\alpha J_\alpha$, $J_\alpha VJ_\alpha$ and $J_\alpha J_\alpha V$. The trace is cyclic, so they are equal even though $V$ and $J_\alpha$ need not commute. Their sum contributes
$$-\frac{\beta^3}{2}h^2\,\mathrm{Tr}(VJ_\alpha^2).$$

At $h=0$, every Stevens operator of rank $k\ge1$ is traceless, so $Z(0)=(2J+1)[1+O(\beta^2)]$. Because the linear term in $h$ is absent,
$$\left.\frac{\partial^2\ln Z}{\partial h^2}\right|_0=\frac{1}{Z(0)}\left.\frac{\partial^2Z}{\partial h^2}\right|_0=\beta^2\langle J_\alpha^2\rangle_0-\beta^3\langle VJ_\alpha^2\rangle_0+O(\beta^4).$$

All directions are equivalent in the equal-weight average, so $\langle J_\alpha^2\rangle_0=X/3$. Therefore
$$\chi_\alpha=(g_J\mu_B)^2\left[\frac{\beta X}{3}-\beta^2\langle VJ_\alpha^2\rangle_0+O(\beta^3)\right].$$

With $C=(g_J\mu_B)^2X/(3k_B)$ this reads
$$\chi_\alpha=\frac{C}{T}\left[1+\frac{\theta_\alpha}{T}+O(T^{-2})\right],\qquad k_B\theta_\alpha=-\frac{3}{X}\langle VJ_\alpha^2\rangle_0 .$$

Inverting the bracket gives $1/\chi_\alpha=(T-\theta_\alpha)/C+O(1/T)$, so this $\theta_\alpha$ is the Weiss temperature defined above.

## 3. Find the ranks that survive

**Predict.** Five crystal-field coefficients appear in $V$. Which of them can contribute to $\langle VJ_\alpha^2\rangle_0$?

Split the square into
$$J_\alpha^2=\frac{X}{3}+\left(J_\alpha^2-\frac{X}{3}\right).$$
The first part is a scalar. The second is a diagonal component of the symmetric traceless tensor built from two factors of $\mathbf J$, so it has rank 2.

A trace is invariant under rotations, so it picks out the scalar part of a product. By the addition rule for angular momenta, a product of tensors of ranks $k$ and $k'$ contains ranks from $|k-k'|$ to $k+k'$. A scalar part requires $k=k'$.

The rank-4 and rank-6 terms therefore drop out, and
$$\langle VJ_\alpha^2\rangle_0=B_{20}\langle O_{20}J_\alpha^2\rangle_0 .$$

## 4. Evaluate the parallel average

From the definition of $O_{20}$, $J_z^2=(O_{20}+X)/3$. Since $O_{20}$ is traceless,
$$\langle O_{20}J_z^2\rangle_0=\frac13\langle O_{20}^2\rangle_0=\frac13\left(9\langle J_z^4\rangle_0-6X\langle J_z^2\rangle_0+X^2\right).$$

The fourth moment is still needed. Use the identity
$$\left(m+\tfrac12\right)^5-\left(m-\tfrac12\right)^5=5m^4+\tfrac52m^2+\tfrac1{16}.$$

**Predict.** What remains on the left when you sum over $m=-J,\dots,J$?

The sum telescopes to $2a^5$, with $a=J+\tfrac12$. There are $2a$ states, so the average of the left side is $a^4$. Since $a^2=X+\tfrac14$,
$$X^2+\frac X2+\frac1{16}=5\langle J_z^4\rangle_0+\frac52\cdot\frac X3+\frac1{16},$$
which gives
$$\langle J_z^4\rangle_0=\frac{X(3X-1)}{15}.$$

Insert the two moments:
$$\langle O_{20}^2\rangle_0=\frac{3X(3X-1)}{5}-2X^2+X^2=\frac{X(4X-3)}{5}.$$

Because $4X-3=4J^2+4J-3=(2J-1)(2J+3)$,
$$\langle O_{20}J_z^2\rangle_0=\frac{X(2J-1)(2J+3)}{15}.$$

## 5. Get the perpendicular average from a sum rule

**Predict.** Can you find $\langle O_{20}J_x^2\rangle_0$ without computing another matrix element?

Add the three axes. Since $J_x^2+J_y^2+J_z^2=X$ and $O_{20}$ is traceless,
$$\langle O_{20}J_x^2\rangle_0+\langle O_{20}J_y^2\rangle_0+\langle O_{20}J_z^2\rangle_0=X\langle O_{20}\rangle_0=0 .$$

The operator $O_{20}$ is unchanged by rotations about $z$, so the $x$ and $y$ averages are equal. Each is minus one half of the $z$ average.

## 6. Assemble the result

Substitution into $k_B\theta_\alpha=-(3/X)\langle VJ_\alpha^2\rangle_0$ gives
$$\boxed{k_B\theta_\parallel=-\frac{(2J-1)(2J+3)}{5}B_{20},\qquad k_B\theta_\perp=+\frac{(2J-1)(2J+3)}{10}B_{20}}$$

Here $\parallel$ means a field along $z$ and $\perp$ a field in the $xy$ plane.

**Predict.** For $J>\tfrac12$ and negative $B_{20}$, which direction has the larger susceptibility at order $1/T^2$?

The parallel direction does, because $\theta_\parallel>0>\theta_\perp$. For $J=\tfrac12$ the factor $2J-1$ removes both shifts.

Three further consequences follow.

1. **Axis sum.** The shifts obey $\theta_\parallel+2\theta_\perp=0$.
2. **Powder.** For randomly oriented grains the mean of $\cos^2$ of the angle between field and $z$ is $\tfrac13$, so $\chi_{\rm powder}=(\chi_\parallel+2\chi_\perp)/3$. Its crystal-field term of order $1/T^2$ vanishes.
3. **Cubic site.** The three cubic axes are equivalent, so their shifts are equal. The sum rule of Section 5 holds for any traceless $V$, so the three equal shifts add to zero and each one vanishes.

## 7. Add isotropic exchange

Let each ion also feel a molecular field $\lambda M_\alpha$, with the same constant $\lambda$ for every axis. For a field along a principal axis,
$$M_\alpha=\chi_\alpha(B+\lambda M_\alpha)\quad\Rightarrow\quad\frac{1}{\chi_\alpha^{\rm tot}}=\frac1{\chi_\alpha}-\lambda .$$

**Predict.** Does this change the difference between the two Weiss temperatures?

It does not. Both temperatures move by $\lambda C$:
$$\theta_\alpha^{\rm tot}=\theta_\alpha+\lambda C .$$

Within this mean-field model the average $(\theta_\parallel^{\rm tot}+2\theta_\perp^{\rm tot})/3=\lambda C$ isolates exchange. The difference isolates the rank-2 crystal field:
$$k_B(\theta_\parallel^{\rm tot}-\theta_\perp^{\rm tot})=-\frac{3(2J-1)(2J+3)}{10}B_{20}.$$

## 8. Numerical illustration: a model of the Ce site in CeRu₂Si₂

Take the tetragonal Ce site of CeRu₂Si₂ as the setting for a model ion. The model assumes one localised 4f electron and no exchange. Hund's rules then give $L=3$, $S=\tfrac12$ and $J=L-S=\tfrac52$. Operators of rank above $2J=5$ vanish in this multiplet, so the rank-6 terms are absent.

The assumed crystal-field parameters are $B_{20}=$ −0.5 meV, $B_{40}=$ 0.02 meV and $B_{44}=$ 0.1 meV.

**Predict.** Which of these three numbers do you need for the Weiss temperatures?

You need $B_{20}$ alone. With $(2J-1)(2J+3)=32$,
$$k_B\theta_\parallel=-\frac{32}{5}B_{20},\qquad k_B\theta_\perp=\frac{16}{5}B_{20}.$$

The model therefore has $\theta_\parallel=$ 37.1 K and $\theta_\perp=$ −18.6 K, a difference of 55.7 K.

To check this against the full model, diagonalise the six-state Hamiltonian with all three parameters. Since $Z$ is even in $h$, the second derivative follows from
$$S_\alpha=\frac{2}{\eta^2}\ln\frac{Z(h)}{Z(0)},\qquad \eta=\frac{h}{k_BT},$$
evaluated at the small value $\eta=$ 0.001. Then $C/\chi_\alpha=TX/(3S_\alpha)$, and $T-C/\chi_\alpha$ must approach $\theta_\alpha$ as $T$ grows. The second temperature below is a formal one at which the same six states are kept.

| $T$ (K) | $T-C/\chi_\parallel$ (K) | $T-C/\chi_\perp$ (K) |
|---|---|---|
| 300 | 31.0 | −20.6 |
| 30000 | 37.1 | −18.6 |

The entries in the second row lie closer to $\theta_\parallel$ and $\theta_\perp$ than those in the first, as the remainder of order $1/T$ requires. The rank-4 parameters enter through that remainder and leave the two Weiss temperatures unchanged.